# What photoelectron analysis reads from an alternating laminate: test program

```python
"""Apparent composition of an alternating laminate in photoelectron analysis.

Result under test: for layers A/B/A/B... of equal thickness t, with A on top,
equal marker-atom density and attenuation length L, an analysis that assumes
a homogeneous film assigns to A the share x = 1/(1+q), q = exp(-t/L).
For t = 1 nm and L = 2 nm this is about 62 percent; the true share is 50.
Example: A = SrO (marker Sr), B = TiO2 (marker Ti). Lengths are in nm.
"""
import numpy as np
import sympy as sp
from scipy.constants import N_A
from scipy.special import erf
from pyscf.data.elements import MASSES

t, L, pairs = 1.0, 2.0, 20
film = np.full(2 * pairs, t)
nodes, weights = np.polynomial.legendre.leggauss(12)


def layer_yields(thicknesses, length):
    """Integrate the escape probability over each layer, top layer first."""
    thicknesses = np.asarray(thicknesses, dtype=float)
    lengths = np.broadcast_to(length, thicknesses.shape)
    optical_depth, yields = 0.0, []
    for d, ell in zip(thicknesses, lengths):
        z = 0.5 * d * (nodes + 1)
        escape = np.exp(-optical_depth - z / ell)
        yields.append(0.5 * d * np.dot(weights, escape))
        optical_depth += d / ell
    return np.array(yields)


def assigned(layers, line_A=L, line_B=L, ratio=1.0, cap=0.0):
    """Share of A after dividing each line by its bulk-standard yield."""
    stack = np.concatenate(([cap], layers))
    a = ratio * layer_yields(stack, line_A)[1::2].sum() / line_A
    b = layer_yields(stack, line_B)[2::2].sum() / line_B
    return a / (a + b)


# Main result and the role of film thickness
q = np.exp(-t / L)
x = 1 / (1 + q)
x_num = assigned(film)
assert abs(x_num - x) < 1e-10
assert round(100 * x_num) == 62
for n in (1, 2, 5):
    assert abs(assigned(np.full(2 * n, t)) - x) < 1e-10


def odd_formula(n):
    a = 1 - q ** (2 * n + 2)
    return a / (a + q * (1 - q ** (2 * n)))


for n in (1, 5):
    assert abs(assigned(np.full(2 * n + 1, t)) - odd_formula(n)) < 1e-10
shares = layer_yields(film, L) / L
assert np.allclose(shares, (1 - q) * q ** np.arange(2 * pairs), atol=1e-12)

# Small-thickness expansion, u = t/L
u = sp.symbols("u")
series = sp.series(1 / (1 + sp.exp(-u)), u, 0, 5).removeO()
assert sp.expand(series - (sp.Rational(1, 2) + u / 4 - u**3 / 48)) == 0
linear = 0.5 + t / (4 * L)

# Random free paths: an electron escapes if its path reaches the surface
rng = np.random.default_rng(12)


def simulate(angle_deg, samples=2_000_000):
    depth = rng.uniform(0, film.sum(), samples)
    free_path = rng.exponential(L, samples)
    out = depth[free_path > depth / np.cos(np.radians(angle_deg))]
    share = np.mean(np.floor(out / t).astype(int) % 2 == 0)
    return share, np.sqrt(share * (1 - share) / out.size)


mc0, se0 = simulate(0)
mc60, se60 = simulate(60)
x60 = 1 / (1 + np.exp(-t / (L * np.cos(np.radians(60)))))
assert abs(mc0 - x) < 5 * se0
assert abs(mc60 - x60) < 5 * se60

# Other termination and unfinished top layer
x_B_top = 1 - assigned(film)
stack_B_top = np.concatenate(([0.0], film))  # A layer of zero thickness
assert abs(assigned(stack_B_top) - x_B_top) < 1e-8


def with_top(s):
    return assigned(np.concatenate(([s], film[1:])))


cycle = 0.1
for s in (0.3, 0.5, t - cycle):
    assert abs(with_top(s) - (1 - np.exp(-s / L) / (1 + q))) < 1e-7
x_missing = with_top(t - cycle)
s_half = -L * np.log((1 + q) / 2)
assert abs(with_top(s_half) - 0.5) < 1e-7

# Marker densities from rough mass densities in g/cm3
rho_SrO, rho_TiO2 = 4.7, 3.9
n_Sr = rho_SrO * N_A / (MASSES[38] + MASSES[8])
n_Ti = rho_TiO2 * N_A / (MASSES[22] + 2 * MASSES[8])
r = n_Sr / n_Ti
x_density = assigned(film, ratio=r)
assert abs(x_density - r / (r + q)) < 1e-10

# Different attenuation lengths of the two lines, and a contamination cap
L_Sr, L_Ti, cap = 2.2, 1.8, 1.0
q_Sr, q_Ti = np.exp(-t / L_Sr), np.exp(-t / L_Ti)
x_lines = assigned(film, L_Sr, L_Ti)
a, b = 1 / (1 + q_Sr), q_Ti / (1 + q_Ti)
assert abs(x_lines - a / (a + b)) < 1e-7
x_cap = assigned(film, L_Sr, L_Ti, cap=cap)
cap_factor = np.exp(-cap * (1 / L_Sr - 1 / L_Ti))
assert abs(x_cap - a * cap_factor / (a * cap_factor + b)) < 1e-7
assert abs(assigned(film, cap=cap) - x) < 1e-10

# Different attenuation in the two materials, the same for both lines
L_in_A, L_in_B = 2.2, 1.8
y = layer_yields(film, np.tile([L_in_A, L_in_B], pairs))
x_matrix = y[0::2].sum() / y.sum()
qa, qb = np.exp(-t / L_in_A), np.exp(-t / L_in_B)
ya, yb = L_in_A * (1 - qa), L_in_B * qa * (1 - qb)
assert abs(x_matrix - ya / (ya + yb)) < 1e-10

# Diffused interfaces: Gaussian spreading with reflection at the surface
sigma = 0.3


def mixed_share(width):
    z = (np.arange(2 * pairs)[:, None] + 0.5 * (nodes + 1)) * t
    c = np.zeros_like(z)
    for k in range(pairs):
        lo, hi = 2 * k * t, (2 * k + 1) * t
        for left, right in ((lo, hi), (-hi, -lo)):
            scale = np.sqrt(2) * width
            c += 0.5 * (erf((right - z) / scale) - erf((left - z) / scale))
    w = weights * np.exp(-z / L)
    return (c * w).sum() / w.sum()


x_mixed = mixed_share(sigma)
for width in (0.2, sigma):
    predicted = 1 - (1 - x) * np.exp(width**2 / (2 * L**2))
    # tolerance covers quadrature error and the slight loss of A at z = 0
    assert abs(mixed_share(width) - predicted) < 5e-5

# Finite acceptance cone around the normal
half_angle = 20.0
theta = np.radians(half_angle) * 0.5 * (nodes + 1)
cone = np.array([layer_yields(film, L * np.cos(th)) for th in theta])
signal = (weights * np.sin(theta)) @ cone
x_cone = signal[0::2].sum() / signal.sum()
x_edge = 1 / (1 + np.exp(-t / (L * np.cos(np.radians(half_angle)))))
assert x < x_cone < x_edge

# Uncertainty of the common attenuation length
L_short, L_long = 1.5, 2.5
x_short = assigned(film, L_short, L_short)
x_long = assigned(film, L_long, L_long)
assert x_long < x < x_short


def show(label, value, unit="%", digits=2):
    scale = 100 if unit == "%" else 1
    print(f"{label}: {scale * value:.{digits}f} {unit}")


show("Layer thickness t", t, "nm")
show("Attenuation length L", L, "nm")
show("Film thickness", film.sum(), "nm", 0)
print(f"Number of layer pairs: {pairs}")
show("q = exp(-t/L)", q, "(no unit)", 4)
for j in range(4):
    show(f"Signal share of layer {j + 1} from top", shares[j])
show("Assigned Sr share, formula", x)
show("Assigned Sr share, depth integration", x_num)
show("Excess over true 50 %", 100 * (x_num - 0.5), "points")
show("Linear estimate 1/2 + t/(4L)", linear)
show("Simulated share, normal emission", mc0)
show("  its standard error", 100 * se0, "points")
show("Formula share, 60 deg from normal", x60)
show("Simulated share, 60 deg from normal", mc60)
show("  its standard error", 100 * se60, "points")
show("Sr share with TiO2 on top", x_B_top)
show("Sr share, film of 3 layers", odd_formula(1))
show("Sr share, film of 11 layers", odd_formula(5))
show("Thickness of one cycle (rough)", cycle, "nm")
show("Sr share, top layer one cycle short", x_missing)
show("Top thickness that reads 50 %", s_half, "nm", 3)
show("Rough mass density SrO", rho_SrO, "g/cm3", 1)
show("Rough mass density TiO2", rho_TiO2, "g/cm3", 1)
show("Sr density in SrO", n_Sr / 1e22, "1e22/cm3")
show("Ti density in TiO2", n_Ti / 1e22, "1e22/cm3")
show("Density ratio Sr/Ti", r, "(no unit)", 3)
show("Sr share with these densities", x_density)
show("True Sr share with these densities", r / (1 + r))
show("Line attenuation length Sr", L_Sr, "nm", 1)
show("Line attenuation length Ti", L_Ti, "nm", 1)
show("Sr share, unequal line lengths", x_lines)
show("Contamination cap thickness", cap, "nm", 1)
show("Cap factor on Sr/Ti ratio", cap_factor, "(no unit)", 3)
show("Sr share, unequal lines and cap", x_cap)
show("Length in SrO, both lines", L_in_A, "nm", 1)
show("Length in TiO2, both lines", L_in_B, "nm", 1)
show("Sr share, unequal material lengths", x_matrix)
show("Interface mixing width sigma", sigma, "nm", 1)
show("Sr share, mixed interfaces", x_mixed)
show("Acceptance cone half-angle", half_angle, "deg", 0)
show("Sr share, averaged over cone", x_cone)
show(f"Sr share for L = {L_short} nm", x_short)
show(f"Sr share for L = {L_long} nm", x_long)
print("success")
```

Printed output:

```
Layer thickness t: 1.00 nm
Attenuation length L: 2.00 nm
Film thickness: 40 nm
Number of layer pairs: 20
q = exp(-t/L): 0.6065 (no unit)
Signal share of layer 1 from top: 39.35 %
Signal share of layer 2 from top: 23.87 %
Signal share of layer 3 from top: 14.47 %
Signal share of layer 4 from top: 8.78 %
Assigned Sr share, formula: 62.25 %
Assigned Sr share, depth integration: 62.25 %
Excess over true 50 %: 12.25 points
Linear estimate 1/2 + t/(4L): 62.50 %
Simulated share, normal emission: 62.04 %
  its standard error: 0.15 points
Formula share, 60 deg from normal: 73.11 %
Simulated share, 60 deg from normal: 73.09 %
  its standard error: 0.20 points
Sr share with TiO2 on top: 37.75 %
Sr share, film of 3 layers: 69.28 %
Sr share, film of 11 layers: 62.35 %
Thickness of one cycle (rough): 0.10 nm
Sr share, top layer one cycle short: 60.31 %
Top thickness that reads 50 %: 0.438 nm
Rough mass density SrO: 4.7 g/cm3
Rough mass density TiO2: 3.9 g/cm3
Sr density in SrO: 2.73 1e22/cm3
Ti density in TiO2: 2.94 1e22/cm3
Density ratio Sr/Ti: 0.929 (no unit)
Sr share with these densities: 60.50 %
True Sr share with these densities: 48.16 %
Line attenuation length Sr: 2.2 nm
Line attenuation length Ti: 1.8 nm
Sr share, unequal line lengths: 62.66 %
Contamination cap thickness: 1.0 nm
Cap factor on Sr/Ti ratio: 1.106 (no unit)
Sr share, unequal lines and cap: 64.99 %
Length in SrO, both lines: 2.2 nm
Length in TiO2, both lines: 1.8 nm
Sr share, unequal material lengths: 62.27 %
Interface mixing width sigma: 0.3 nm
Sr share, mixed interfaces: 61.82 %
Acceptance cone half-angle: 20 deg
Sr share, averaged over cone: 62.61 %
Sr share for L = 1.5 nm: 66.08 %
Sr share for L = 2.5 nm: 59.87 %
success
```
